# Why abundant thermal negative ions rarely reach a floating wall

A plasma contains $10^{11}$ negative ions per cubic centimetre, ten for every electron. With no electric field in their way, these ions would strike each square centimetre of wall $2.2\times10^{15}$ times per second. Behind a potential drop of 3 V the rate is $1.9\times10^{-11}$ per second, one ion in more than a thousand years. Both rates are computed with the same density and the same thermal speed. What differs is how much of the outgoing flux is carried by ions with enough energy to arrive.

## The counter-example

The claim to be tested is that abundant negative ions must bombard the wall continuously. Take a planar plasma in a steady state, with an electric potential that falls monotonically from the centre to an absorbing wall. A negative ion of charge $-e$ then has a potential energy that rises toward the wall. Let $\Phi$ be the total potential drop and

$$W=e\Phi>0$$

the height of the barrier. In Gaussian units $e\Phi$ is an energy; it is quoted here in eV, so that a barrier of 1 eV belongs to a drop of 1 V. Temperatures are also energies, and Boltzmann's constant does not appear.

The negative ions have mass $m_n=16$ u and temperature $T_n=0.05$ eV. Those leaving the centre toward the wall have the outgoing half of a Maxwellian of density $n_n=10^{11}\ \mathrm{cm^{-3}}$, and they cross the barrier without collisions. With $v$ the velocity component toward the wall,

$$f(v)=n_n\sqrt{\frac{m_n}{2\pi T_n}}\exp\left(-\frac{m_nv^2}{2T_n}\right).$$

The field acts along the normal, so energy conservation for the normal motion decides who arrives. An ion that starts with $v$ reaches the wall with normal kinetic energy

$$K=\frac{m_nv^2}{2}-W ,$$

and it arrives if $K>0$. The wall flux is the integral of $vf(v)$ over these ions. Since $v\,dv=dK/m_n$ and $m_nv^2/2=W+K$,

$$\Gamma_n=\frac{n_n}{m_n}\sqrt{\frac{m_n}{2\pi T_n}}\int_0^\infty \exp\left(-\frac{W+K}{T_n}\right)dK .$$

The integral equals $T_n\exp(-W/T_n)$, and therefore

$$\Gamma_n=n_n\sqrt{\frac{T_n}{2\pi m_n}}\,\exp\left(-\frac{W}{T_n}\right).\tag{1}$$

For $W=0$ this is the familiar $n_n\bar v/4$, where $\bar v=\sqrt{8T_n/(\pi m_n)}$ is the mean speed. Here $\bar v=8.76\times10^4$ cm/s, so

$$\frac{n_n\bar v}{4}=\frac{10^{11}\times 8.76\times10^{4}}{4}\ \mathrm{cm^{-2}\,s^{-1}}=2.19\times10^{15}\ \mathrm{cm^{-2}\,s^{-1}} .$$

This is the estimate behind the claim of continuous bombardment. For $W=3$ eV the exponent is $3/0.05=60$, and

$$\Gamma_n=2.19\times10^{15}\times 8.76\times10^{-27}\ \mathrm{cm^{-2}\,s^{-1}}=1.92\times10^{-11}\ \mathrm{cm^{-2}\,s^{-1}} .$$

The claim fails because it multiplies a density by a speed and leaves out the barrier. A barrier of 3 eV is three times the temperature of electrons at 1 eV, but sixty times the temperature of these ions.

The rare arrivals are also gentle. The integrand above shows that $K$ is distributed as $\exp(-K/T_n)$, whose mean is $T_n$. The two transverse directions are untouched by the field and carry $T_n/2$ each. The mean kinetic energy on arrival is thus $2T_n=0.10$ eV, whatever the barrier height. The barrier removes the slow ions and takes the energy $W$ from each of the fast ones. Positive ions fall down the same potential drop and can gain up to $W$.

In a numerical test, ions were followed up a quadratic and a quartic barrier, both of height $4T_n$. The flux agreed with (1) within 1% and the mean normal arrival energy with $T_n$ within 2%.

## The correct general statement

The counter-example assumed its 3 V. A general statement must also say when such a barrier is present. Let the electrons have central density $n_e$, mass $m_e$ and temperature $T_e$, and define

$$\alpha=\frac{n_n}{n_e},\qquad \gamma=\frac{T_e}{T_n},\qquad c_e=\sqrt{\frac{T_e}{M}},$$

where $M$ is the mass of the singly charged positive ions. The assumptions are these.

- The plasma is planar and steady, and its potential falls monotonically to the wall.
- The wall is floating, so it draws no net current. It absorbs what arrives and emits no charged particles.
- Electrons and negative ions leave the centre with Maxwellian distributions and are slowed by the potential alone.
- Positive ions are born at rest and gain energy from the field alone. None are born in the sheath, the charged layer next to the wall.
- The plasma is quasineutral up to the edge of the sheath.

Then the thermal negative-ion flux is given by (1), and the barrier satisfies

$$W\ge W_{\rm low}=T_e\left[\frac12+\frac12\ln\frac{M}{2\pi m_e}-\ln\left(1+\frac{\alpha}{\sqrt\gamma}\right)\right].\tag{2}$$

Consequently, whenever $W_{\rm low}>0$,

$$\frac{\Gamma_n}{n_n\bar v/4}\le b^{\gamma},\qquad b=\left(1+\frac{\alpha}{\sqrt\gamma}\right)\exp\left(-\frac12\right)\sqrt{\frac{2\pi m_e}{M}}<1 .\tag{3}$$

The temperature ratio $\gamma$ appears as an exponent. Electrons set the barrier on the scale of $T_e$, and negative ions must climb it with energies of order $T_n$.

## Proof

**The flux.** The derivation of (1) used the total height of the barrier and not its shape. It therefore holds for every monotonic potential under the stated assumptions. The same argument for electrons gives

$$\Gamma_e=n_e\sqrt{\frac{T_e}{2\pi m_e}}\exp\left(-\frac{W}{T_e}\right).\tag{4}$$

**The densities on the slope.** Consider a point where a negative charge has already climbed an energy $w$, with $0\le w\le W$. For either negative species, with density $n$, mass $m$ and temperature $T$, a particle that started with $v_0$ now has $mv^2/2=mv_0^2/2-w$, so $v\,dv=v_0\,dv_0$. In a steady state the flux $vf\,dv$ carried by a group of particles is conserved, which means that $f$ keeps its value along the path. The local distribution is then the original Maxwellian multiplied by $\exp(-w/T)$.

All outward velocities are present. Among the returning particles, those with $mv^2/2>W-w$ are missing, because they were absorbed. With $s=v\sqrt{m/(2T)}$ the outward half contributes $1/2$ and the returning part contributes

$$\frac{1}{\sqrt\pi}\int_0^{\sqrt{(W-w)/T}}\exp(-s^2)\,ds=\frac12\,\mathrm{erf}\sqrt{\frac{W-w}{T}} .$$

The density is therefore

$$n(w)=\frac n2\exp\left(-\frac wT\right)\left[1+\mathrm{erf}\sqrt{\frac{W-w}{T}}\right]\le n\exp\left(-\frac wT\right),\tag{5}$$

since the error function does not exceed 1. At the wall, $w=W$, half of the Boltzmann density is left, because nothing returns. At the centre, $w=0$, the true density falls short of $n$ by the fraction $\frac12\mathrm{erfc}\sqrt{W/T}$. This is at most $\frac12\exp(-W/T)$, as follows from $(x+t)^2\ge x^2+t^2$ in the integral for $\mathrm{erfc}(x)$. For the electrons of the example it is about 1% at most, so $n_e$ and $n_n$ may be read as the central densities.

**A ceiling on the positive-ion flux.** A positive ion gains the energy that a negative charge would lose. Born at rest somewhere between the centre and the height $w$, it has at most the speed $\sqrt{2w/M}$ when it passes $w$. Apply this at the sheath edge. There quasineutrality makes the positive-ion density equal to the sum of the two negative densities, which (5) bounds from above. Hence

$$\Gamma_p\le\sqrt{\frac{2w}{M}}\left[n_e\exp\left(-\frac{w}{T_e}\right)+n_n\exp\left(-\frac{w}{T_n}\right)\right].$$

The position of the sheath edge is not needed. Each term contains a function $\sqrt{2w/M}\,\exp(-w/T)$, whose logarithm has the derivative $1/(2w)-1/T$. The maximum lies at $w=T/2$ and equals $\exp(-1/2)\sqrt{T/M}$. Replacing each term by its own maximum can only raise the sum. With $\sqrt{T_n/M}=c_e/\sqrt\gamma$ and $n_n=\alpha n_e$,

$$\Gamma_p\le\exp\left(-\frac12\right)n_ec_e\left(1+\frac{\alpha}{\sqrt\gamma}\right).\tag{6}$$

No positive ions are born beyond the sheath edge, so this ceiling also holds at the wall.

**The barrier.** Zero net current at the floating wall means $\Gamma_e+\Gamma_n=\Gamma_p$. Because $\Gamma_n\ge0$, it follows that $\Gamma_e\le\Gamma_p$. Inserting (4) and (6), and dividing by $n_ec_e=n_e\sqrt{T_e/M}$, gives

$$\sqrt{\frac{M}{2\pi m_e}}\exp\left(-\frac{W}{T_e}\right)\le\exp\left(-\frac12\right)\left(1+\frac{\alpha}{\sqrt\gamma}\right).$$

Division by the square root turns the right-hand side into $b$, so $\exp(-W/T_e)\le b$. Taking the logarithm and reversing the sign yields $W\ge-T_e\ln b$, which is (2). Finally, $T_e=\gamma T_n$ gives

$$\exp\left(-\frac{W}{T_n}\right)=\left[\exp\left(-\frac{W}{T_e}\right)\right]^{\gamma}\le b^\gamma ,$$

and this is (3).

The physical content is a competition between electrons and positive ions. Light electrons would reach the wall far faster than the ions, so the wall charges negatively until most electrons are turned back. The colder negative ions face the same barrier and are turned back far more completely.

## The barrier in the example

Let $T_e=1$ eV and $M=32$ u, so that $\gamma=20$, $M/m_e=58332$ and $c_e=1.736\times10^5$ cm/s. Then $1+\alpha/\sqrt\gamma=1+10/4.472=3.236$, and (2) gives

$$W_{\rm low}=(0.500+4.568-1.174)\ \mathrm{eV}=3.894\ \mathrm{eV}.$$

The guaranteed potential drop is about 3.9 V. The currents confirm the arithmetic: a barrier-free electron flux of $1.673\times10^{17}$ times $b=0.02037$ is $3.41\times10^{15}\ \mathrm{cm^{-2}\,s^{-1}}$, the ceiling (6) on the positive-ion flux.

For the negative ions, $b^{20}=1.5\times10^{-34}$. Their thermal flux is at most $3.3\times10^{-19}\ \mathrm{cm^{-2}\,s^{-1}}$, and the mean wait for one arrival on a square centimetre is at least $3\times10^{18}$ s.

How close the bound comes to a definite solution can be judged from an idealized model in which both negative species have Boltzmann densities and positive ions are released at rest at successive potentials, at rates that keep the plasma neutral, until neutrality would require a negative rate. This model gives a positive-ion flux of $2.2\times10^{15}\ \mathrm{cm^{-2}\,s^{-1}}$, below the ceiling, and a floating barrier of about 4.3 eV, above $W_{\rm low}$. Both inequalities were tested in this way for $\alpha=0$, 1 and 10.

The assumption that positive ions are born at rest is an idealization, since real ions have some thermal motion. Suppose that the ceiling (6) were too low by a factor of 2. The barrier would drop by $T_e\ln2$, to 3.20 eV, and the bound on the negative-ion flux would rise by $2^{20}$, about a million, to $3.5\times10^{-13}\ \mathrm{cm^{-2}\,s^{-1}}$. The precise value of such a flux is fragile, but at the temperatures of the example it remains negligible even with this allowance. Warmer negative ions are held back less strongly: for $T_n=0.20$ eV, with $T_e$ and $\alpha$ unchanged, the bound $b^\gamma$ is about $5\times10^{-8}$.

With the wall closed, a steady state requires that negative ions be destroyed in the volume as fast as they are made there, for example by recombination with positive ions or by detachment of the extra electron. Their abundance is compatible with a tiny wall flux because the barrier keeps them in.

## Where the conclusion weakens or fails

**Very many negative ions.** At a fixed barrier the flux grows linearly with $n_n$. The guaranteed barrier itself, however, shrinks as $\alpha$ grows, because the ceiling on the positive-ion flux rises and fewer electrons need to be turned back. Setting $b=1$ in (3) gives the end of the guarantee,

$$\alpha_*=\sqrt\gamma\left[\exp\left(\frac12\right)\sqrt{\frac{M}{2\pi m_e}}-1\right],$$

which is about 706 here. Beyond it (2) no longer promises a barrier. Near this end the barrier may be low, and $n_e$ and $n_n$ are then the densities of the full Maxwellians, not the actual central densities, which by (5) are smaller. In the opposite limit, $\alpha\to0$, the guaranteed barrier of the example rises to $0.500+4.568=5.07$ eV.

The extreme case of large $\alpha$ is a plasma without electrons. If its positive and negative ions have equal masses and temperatures, are produced in the same way and are treated alike by the wall, exchanging the signs of all charges reverses the potential but leaves the physical situation the same. If the steady state is unique, the potential must equal its own negative and is zero. Both species then reach the wall freely.

**A barrier that collapses or oscillates.** When the power is switched off, the electrons cool, and the scale $T_e$ of the guaranteed barrier falls with them. For the negative ions of the example, a barrier of 0.50 eV still reduces the flux by a factor of $4.5\times10^{-5}$, but a barrier of 0.10 eV lets through 13.5% of the barrier-free flux. A late afterglow can therefore release ions that the discharge had confined.

If the barrier oscillates with a period much longer than the transit time of an ion, the flux follows (1) at each moment, and its time average is governed by the lowest barriers. Let the barrier be 3 eV for 99% of the time and 0.50 eV for the remaining 1%. The average flux is then about $0.01\times9.95\times10^{10}\approx10^{9}\ \mathrm{cm^{-2}\,s^{-1}}$, far above the value at 3 eV. An average barrier height must not be put into (1).

**Collisions.** The standard estimate $3T_n^2/(4\sqrt\pi\,n_ne^4\ln\Lambda)$, with a Coulomb logarithm $\ln\Lambda\approx5$, gives thermal ions of the example a mean free path of about 0.1 cm. In a discharge several centimetres wide they do collide on their way from the centre. Suppose that they collide with a background at temperature $T_n$. If the wall sent back a Maxwellian at $T_n$ that balanced the arrivals, the ions would be in Boltzmann equilibrium and the arriving flux would be exactly (1). An absorbing wall removes these returning ions, some of which would have been scattered back to the wall. The arriving flux is then smaller, and (1) becomes an upper limit for a given barrier.

**Ions that are not thermal.** Suppose that a fraction 0.001 of the negative ions has a temperature of 0.50 eV. Equation (1), applied to this group at $W_{\rm low}$, gives $2.9\times10^{9}\ \mathrm{cm^{-2}\,s^{-1}}$. This is about $10^{28}$ times the thermal contribution, yet still only $1.3\times10^{-6}$ of the barrier-free estimate. The number $10^{-34}$ thus describes the thermal ions and does not predict the total flux in a reactor, where a weak energetic tail may dominate.

Negative ions made at a surface are a separate case. They start at the top of the barrier, are accelerated into the plasma, and may carry enough energy to reach an opposite wall.

For thermal negative ions behind a slowly varying barrier, the quantity to examine is therefore the lowest barrier during the cycle, measured in units of the negative-ion temperature, together with the time spent near it. The numerical output lists the suppression for barriers from 0.05 to 3 eV.

## Calculated quantities

```
electron density n_e = 1.0e+10 cm^-3
negative-ion density n_n = 1.0e+11 cm^-3
electron temperature T_e = 1.00 eV
negative-ion temperature T_n = 0.05 eV
positive-ion mass M = 32 u
negative-ion mass m_n = 16 u
density ratio alpha = 10.0
temperature ratio gamma = 20.0
mass ratio M/m_e = 58332
speed c_e = 1.736e+05 cm/s
mean negative-ion speed = 8.762e+04 cm/s
barrier-free negative-ion flux = 2.191e+15 cm^-2 s^-1
barrier-free electron flux = 1.673e+17 cm^-2 s^-1
upper bound, positive-ion flux = 3.408e+15 cm^-2 s^-1
guaranteed barrier W_low = 3.894 eV
W_low / T_n = 77.87
base of the power law = 0.02037
suppression at W_low = 1.51e-34
negative-ion flux at W_low = 3.32e-19 cm^-2 s^-1
waiting time per ion on 1 cm^2 at W_low = 3.02e+18 s
mean arrival energy = 0.100 eV
ladder model: positive-ion flux = 2.21e+15 cm^-2 s^-1
ladder model: floating barrier = 4.33 eV
ladder model: negative-ion flux = 5.6e-23 cm^-2 s^-1
doubled positive-flux bound: barrier = 3.201 eV
doubled positive-flux bound: flux = 3.48e-13 cm^-2 s^-1
guarantee ends at alpha_star = 706
hot fraction = 0.001, temperature = 0.50 eV
hot-fraction flux at W_low = 2.87e+09 cm^-2 s^-1
hot flux / barrier-free flux = 1.31e-06
W = 0.05 eV: suppression 3.68e-01, flux 8.06e+14 cm^-2 s^-1
W = 0.10 eV: suppression 1.35e-01, flux 2.96e+14 cm^-2 s^-1
W = 0.50 eV: suppression 4.54e-05, flux 9.95e+10 cm^-2 s^-1
W = 1.00 eV: suppression 2.06e-09, flux 4.52e+06 cm^-2 s^-1
W = 2.00 eV: suppression 4.25e-18, flux 9.31e-03 cm^-2 s^-1
W = 3.00 eV: suppression 8.76e-27, flux 1.92e-11 cm^-2 s^-1
```
